**Margin comments on the photodetachment cross section of a weakly bound s electron**

**1. On the statement of the result**

The formula that these comments justify is

σ(ω) = (32π/3) α κ k³ / [(1 − κρ)(k² + κ²)³]   (1)

Here α is the fine-structure constant, m the electron mass and E_A the electron affinity. The two wave numbers are fixed by

E_A = ½ħ²κ²/m,   ħω − E_A = ½ħ²k²/m.   (2)

The length ρ is the effective range, defined in comment 3. Setting ρ = 0 gives the zero-range formula. The right side of (1) has the dimension of κk³/κ⁶, an area, so any unit of length may be used. If κ, k and ρ are expressed in atomic units, a factor a₀² stands in front.

The premises are these.

(a) One electron leaves a neutral, infinitely heavy core that has no angular momentum and is not excited. The motion is non-relativistic.

(b) Before absorption the electron is in an s state. Its interaction with the core is a regular potential V(r) that vanishes for r > R.

(c) The core acts on s waves alone. A p wave is therefore free.

(d) The light is weak, monochromatic and linearly polarised along z. It couples through the electric dipole in length form, to first order.

(e) In the dipole integral the outer form of the bound function is continued to r = 0. Comment 11 bounds the resulting error.

**2. On the form of the bound state**

Write ψ(r) = N u_b(r)/r. With U defined by V = ½ħ²U/m, the radial equation is u_b″ = (κ² + U)u_b, with u_b(0) = 0. For r > R it becomes u_b″ = κ²u_b, whose decaying solution is e^(−κr). Fix the scale of u_b by

u_b(r) = e^(−κr) for r > R.   (3)

The constant N is then the amplitude of the tail N e^(−κr)/r. If the tail form held down to r = 0, normalisation would require 4πN²∫₀^∞ e^(−2κr) dr = 1, hence N² = κ/2π. This is the zero-range value.

**3. On the factor 1 − κρ**

Inside the core u_b differs from its continued tail v_b(r) = e^(−κr). Define

ρ = 2 ∫₀^∞ (v_b² − u_b²) dr.   (4)

The integrand vanishes beyond R. Since ∫₀^∞ v_b² dr = 1/2κ, equation (4) gives

∫₀^∞ u_b² dr = 1/2κ − ρ/2 = (1 − κρ)/2κ.   (5)

The condition 4πN²∫u_b² dr = 1 now yields

N² = κ / [2π(1 − κρ)].   (6)

The left side of (5) is positive, so κρ < 1. For positive ρ the core holds less probability than the continued tail would, and the normalised tail is correspondingly higher.

**4. On the link between ρ and scattering**

The length in (4) also governs the s-wave phase shift δ. Let u_k be the s-wave solution at energy ½ħ²k²/m, with u_k(0) = 0. Scale it so that for r > R it equals

v_k(r) = cos kr + (k cot δ)(sin kr)/k,

which requires sin δ ≠ 0. Let v_k keep this form down to r = 0. From the two radial equations,

d/dr (u_b u_k′ − u_k u_b′) = −(k² + κ²) u_b u_k.

The potential has cancelled, so v_b and v_k obey the same identity. Subtract the identity for the u functions from that for the v functions and integrate from 0 to R. At R the boundary terms cancel. At 0 the u functions vanish, while v_b = v_k = 1, v_b′ = −κ and v_k′ = k cot δ. Therefore

k cot δ = −κ + (k² + κ²) ∫₀^R (v_b v_k − u_b u_k) dr.   (7)

Now continue k² to −κ². The solution with u(0) = 0 and u′(0) = 1 is analytic in k². Dividing it by the value at r = 0 of its continued outer form gives u_k. At k² = −κ² the outer form is proportional to e^(−κr), so this divisor is not zero and the continuation is regular. There k cot δ = −κ, and

v_k = cosh κr − sinh κr = e^(−κr) = v_b.

The integral in (7) thus tends to ρ/2, and

k cot δ = −κ + ½ρ(k² + κ²) + terms of order (k² + κ²)².   (8)

The expansion is made about the bound-state energy. Its coefficient ρ is the quantity that enters the normalisation.

**5. On a case in which ρ has a closed form**

Take a square well of radius R and depth V₀, and let the bound state be its lowest s state. Define K by V₀ = ½ħ²(K² + κ²)/m. Inside the well

u_b = e^(−κR) sin(Kr)/sin(KR).

Continuity of the slope at R requires

K cot KR = −κ,   π/2 < KR < π.   (9)

On this interval y cot y falls from 0 to −∞, so (9) has one root. It also gives 1/sin²KR = 1 + κ²/K². The inner part of the norm is

∫₀^R u_b² dr = ½e^(−2κR) [R/sin²KR − cot(KR)/K]
= ½e^(−2κR) [R(K² + κ²) + κ]/K².

Adding the outer part e^(−2κR)/2κ and comparing with (5) gives

1 − κρ = e^(−2κR) (1 + κR)(1 + κ²/K²).   (10)

When R → 0 at fixed κ, equation (9) gives KR → π/2, so κ/K → 0. The right side of (10) tends to 1, which is the zero-range limit.

**6. On the prefactor of the cross section**

Let the electric field be F₀ cos ωt. The part of the coupling that absorbs a photon has matrix element of magnitude ½eF₀|⟨f|z|i⟩|. Fermi's golden rule gives the rate

w = (2π/ħ)(e²F₀²/4) Σ_f |⟨f|z|i⟩|² δ(E_f − E_i − ħω).

The intensity is ε₀cF₀²/2. The cross section is the absorbed power ħωw divided by this intensity. With α = e²/(4πε₀ħc),

σ = 4π²α ħω Σ_f |⟨f|z|i⟩|² δ(E_f − E_i − ħω).   (11)

The field amplitude has cancelled.

**7. On the use of a plane wave for the final state**

The core that binds the s electron also distorts outgoing s waves, so a plane wave is not the full final state. The operator z, however, is proportional to an l = 1 spherical harmonic. Acting on an s state, it produces a pure p function. Of the final state, then, the p component alone contributes. By premise (c) this component is the one contained in e^(i**k**·**r**). The s-wave distortion leaves the dipole amplitude unchanged.

The same observation settles the question of orthogonality. The plane wave overlaps the bound state through its s component, but that component is absent from the dipole integral.

**8. On the dipole integral**

Let γ be the angle between **k** and **r**. The p component of e^(−i**k**·**r**) is −3i j₁(kr) cos γ, where j₁(x) = sin x/x² − cos x/x. Let θ be the angle between **k** and the polarisation axis z, and θ_r that between **r** and z. Integration over the directions of **r** uses

∫ cos γ cos θ_r dΩ_r = (4π/3) cos θ.

By premise (e), the amplitude becomes

⟨**k**|z|i⟩ = −4πi N cos θ · I,   I = ∫₀^∞ r² e^(−κr) j₁(kr) dr.   (12)

Insert the form of j₁ and use the two elementary integrals

∫₀^∞ e^(−κr) sin kr dr = k/(k² + κ²),
∫₀^∞ r e^(−κr) cos kr dr = (κ² − k²)/(k² + κ²)².

Then

I = 1/[k(k² + κ²)] − (κ² − k²)/[k(k² + κ²)²] = 2k/(k² + κ²)².   (13)

Hence |⟨**k**|z|i⟩|² = (8πNk cos θ)²/(k² + κ²)⁴.

**9. On the assembly of the factors**

Final states that contain a plane wave of unit amplitude are counted by d³k/(2π)³. With E = ½ħ²k²/m one has k² dk = (mk/ħ²) dE, so the delta function in (11) leaves

σ = 4π²α ħω · [mk/(8π³ħ²)] ∫ |⟨**k**|z|i⟩|² dΩ.

The angular integral of cos²θ is 4π/3. By (2), ħω = ½ħ²(k² + κ²)/m, which removes one of the four powers of k² + κ²:

σ = [(8π)²/3] α N² k³/(k² + κ²)³.   (14)

Inserting N² from (6) gives (1).

**10. On the threshold, the maximum and the angles**

Let x = ħω/E_A. Then k² = κ²(x − 1), k² + κ² = κ²x, and (1) becomes

σ = {32πα/[3κ²(1 − κρ)]} (x − 1)^(3/2)/x³.   (15)

Near threshold x → 1 and σ grows as (ħω − E_A)^(3/2), that is, as k³. The logarithmic derivative of (15) is 3/[2(x − 1)] − 3/x. It is positive for x < 2, zero at x = 2 and negative for x > 2. The maximum therefore lies at

ħω = 2E_A,   k = κ,   σ_max = 4πα/[3κ²(1 − κρ)].   (16)

The effective range changes the height of the curve but not the position of its maximum.

Before the integration over angles, the distribution is

dσ/dΩ = (3σ/4π) cos²θ = (σ/4π)[1 + 2P₂(cos θ)].   (17)

At every energy covered by the premises the asymmetry parameter is β = 2, because a single p wave leaves the core.

**11. On the error of continuing the tail inward**

Within the other premises, the integral I should contain u_b in place of e^(−κr). The resulting error is

ΔI = ∫₀^R (v_b − u_b) r² j₁(kr) dr.

From j₁(x) = (x/4)∫₋₁¹ (1 − t²) cos(xt) dt it follows that |j₁(x)| ≤ x/3 for x ≥ 0. If also |v_b − u_b| ≤ 1 inside the core, then |ΔI| ≤ kR⁴/12. Division by (13) gives

|ΔI|/I ≤ (k² + κ²)²R⁴/24.   (18)

At the maximum, where k = κ, this bound is (κR)⁴/6. The core thus enters the normalisation at first order in κρ, whereas at k = κ its direct share in the dipole integral is bounded by a fourth power of κR. This justifies correcting N while keeping the tail in the integral when κR and kR are both small.

**12. On length and velocity forms**

The continued tail has the Fourier transform φ(k) = 4πN/(k² + κ²). In velocity form the amplitude is ⟨**k**|p_z|i⟩ = ħk_zφ(k), with k_z = k cos θ. In length form, (12) and (13) give

mω|⟨**k**|z|i⟩| = ½ħ(k² + κ²) · 8πN|k_z|/(k² + κ²)² = ħ|k_z|φ(k).

The two forms agree. The reason is that the tail obeys (−∇² + κ²)ψ = 4πNδ(**r**). Multiplication by z removes the source term, because zδ(**r**) = 0. The commutator of z with the free Hamiltonian then connects the two amplitudes without a remainder.

**13. On a factor of two for two equivalent electrons**

Let the anion have a normalised spatial singlet function Ψ(**r**₁, **r**₂), and let the neutral atom be left in the real orbital φ₀. The final state is [φ₀(1)χ(2) + χ(1)φ₀(2)]/√2. Assume that the term in which the dipole acts on the electron left behind may be dropped. The amplitude of z₁ + z₂ is then ⟨χ|z|D⟩, where

D(**r**) = √2 ∫ φ₀(**r**₁) Ψ(**r**₁, **r**) d³r₁.   (19)

If the tail of D is N e^(−κr)/r, equation (14) holds with this N, and (6) serves as the definition of ρ. For Ψ = φ₀(1)φ₀(2), equation (19) gives D = √2φ₀. The factor of two is then already contained in N², and multiplying (14) by two would count it twice.

**14. On the oscillator-strength sum**

From (2), dω = (ħ/m)k dk. With ∫₀^∞ k⁴/(k² + κ²)³ dk = 3π/(16κ), equation (1) gives

∫ σ dω = 2π²α(ħ/m) · 1/(1 − κρ).   (20)

The last factor is the total oscillator strength for detachment. It equals 1 for ρ = 0.

Suppose instead that one electron occupies the ground state of a local potential acting on all partial waves. The Thomas–Reiche–Kuhn rule then makes the sum of all strengths 1, and none of them is negative. Detachment can carry at most 1. For 0 < κρ < 1 the sum in (20) exceeds this limit, so (1) cannot hold at every photon energy for such a potential. A core that acts on s waves alone does not commute with z, and the rule in this form does not apply to it.

**15. On a numerical case: a model anion**

Consider a model anion with an assumed detachment energy E_A = 2.3 eV. The detaching electron is assumed to be a single s electron, and its core a square well with an assumed radius R = 1.2 Å. The bound state is assumed to be the lowest s state of the well. The cross sections below belong to this model.

Equation (2) gives κ = 0.777 Å⁻¹, so κR = 0.932. The root of (9) is KR = 2.01, which corresponds to a well depth of 12.9 eV. Equation (10) then gives 1 − κρ = 0.364, or ρ = 0.818 Å. The normalisation raises the zero-range cross section by a factor of 2.75.

By (16), the maximum lies at ħω = 4.60 eV, with

σ_max = 1.39 × 10⁻¹⁷ cm².

For a chosen photon energy of 3.0 eV, the electron leaves with a kinetic energy of 0.700 eV. Equation (1) gives σ = 8.42 × 10⁻¹⁸ cm², which is 0.605 of the maximum. Along the polarisation axis, (17) gives dσ/dΩ = 2.01 × 10⁻¹⁸ cm² per steradian.

The inner function of the well is known, so the error of premise (e) can be evaluated at k = κ. Replacing the continued tail by u_b lowers the dipole amplitude by 0.84 percent. The bound (18) for the same case is 13 percent.